# Null-Collision Monte Carlo for Two-Valley GaAs and Negative Differential Mobility: verification in Python

```python
"""Null-collision Monte Carlo for electrons in two-valley GaAs.

Result under test: candidate collisions at constant rate G >= lambda(k), of
which channel j is accepted with probability lambda_j/G and the rest change
nothing, give first real collisions with density
lambda_j(t) exp(-integral of lambda), for any such G. The resulting ensemble
shows negative differential mobility through transfer to the L valleys.

Units: eV, nm, ps. Valley 0 = Gamma, valley 1 = the four L valleys.
Band: E(1 + alpha E) = C k^2, C = hbar^2/(2m), E from the valley bottom.
Channels: 0,1 polar absorption/emission; 2 acoustic; 3,4 Gamma-L exchange
absorption/emission; 5,6 L-L absorption/emission.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid

HB = sc.hbar / sc.e * 1e12                       # eV ps
KB = sc.k / sc.e                                 # eV/K
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
MASS = np.array([0.063, 0.22])                   # rough typical GaAs values
AL = np.array([0.61, 0.46])                      # 1/eV
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18 / MASS
DELTA = 0.30                                     # L bottom above Gamma, eV
EPS_S, EPS_INF = 12.9, 10.9
HW_LO, HW_IV = 0.036, 0.030                      # phonon energies, eV
XI = np.array([7.0, 9.0])                        # acoustic potentials, eV
D_IV = 100.0                                     # eV/nm = 1e9 eV/cm
RHO_SI, SOUND = 5360.0, 5.24                     # kg/m3, nm/ps
RHO = RHO_SI * 1e6 / sc.e / 1e27                 # eV ps^2/nm^5
POLAR = COUL * (1 / EPS_INF - 1 / EPS_S) * HW_LO / HB
SHIFT = np.array([[HW_LO, -HW_LO, 0, -DELTA + HW_IV, -DELTA - HW_IV, 0, 0],
                  [HW_LO, -HW_LO, 0, DELTA + HW_IV, DELTA - HW_IV,
                   HW_IV, -HW_IV]])
TARGET = np.array([[0, 0, 0, 1, 1, 0, 0], [1, 1, 1, 0, 0, 1, 1]])


def bose(hw, temp):
    return 1 / np.expm1(hw / (KB * temp))


def kmag(e, v):
    e = np.maximum(e, 0)
    return np.sqrt(e * (1 + AL[v] * e) / C[v])


def energy(k2, v):
    g = C[v] * k2
    return 2 * g / (1 + np.sqrt(1 + 4 * AL[v] * g))


def dos(e, v):
    """States per eV and nm^3, one spin, one valley."""
    return kmag(e, v) * (1 + 2 * AL[v] * e) / (4 * np.pi**2 * C[v])


def channel_rates(e, v, temp, door_open=True):
    """Seven scattering rates in 1/ps, shape (7, len(e))."""
    e = np.maximum(np.asarray(e, float), 1e-9)
    out = np.zeros((7, e.size))
    k = kmag(e, v)
    n_lo, n_iv = bose(HW_LO, temp), bose(HW_IV, temp)
    for ch, n in ((0, n_lo), (1, n_lo + 1)):
        ef = e + SHIFT[v, ch]
        kf = kmag(ef, v)
        out[ch] = (POLAR * n * (1 + 2 * AL[v] * ef) / (2 * C[v] * k)
                   * np.log((k + kf) / np.abs(k - kf)))
    out[2] = (2 * np.pi * XI[v]**2 * KB * temp / (HB * RHO * SOUND**2)
              * dos(e, v))
    pref = np.pi * D_IV**2 / (RHO * HW_IV / HB)
    exchange = (4, 1)[v] if door_open else 0
    for ch, n, z in ((3, n_iv, exchange), (4, n_iv + 1, exchange),
                     (5, n_iv, 3 * v), (6, n_iv + 1, 3 * v)):
        out[ch] = pref * z * n * dos(e + SHIFT[v, ch], TARGET[v, ch])
    return out


def simulate(field, temp, t_warm, t_meas, seed, e_top=1.2, factor=1.0,
             de=2e-4, door_open=True, overlap=None):
    """Ensemble run; field in kV/cm, one entry per electron."""
    rng = np.random.default_rng(seed)
    n = field.size
    grid = np.arange(0, 2.6, de)
    ne = grid.size
    cum = np.concatenate([np.cumsum(channel_rates(grid, v, temp, door_open),
                                    axis=0).T for v in (0, 1)])
    cum = np.ascontiguousarray(cum)
    total = cum[:, -1].copy()
    gam = factor * max(total[:ne][grid <= e_top].max(),
                       total[ne:][grid <= e_top - DELTA].max())
    acc = field * 1e-4 / HB
    val = np.zeros(n, dtype=np.int64)
    e = rng.gamma(1.5, KB * temp, n)
    k2 = kmag(e, 0)**2
    kz = np.sqrt(k2) * (2 * rng.random(n) - 1)
    names = "work time v_pre v_low e_kin share high real real_low"
    s = {name: np.zeros(n) for name in names.split()}
    over, top = 0, 0.0
    warm, meas = int(t_warm * gam), int(t_meas * gam)
    for step in range(warm + meas):
        tau = rng.standard_exponential(n) / gam
        kz1 = kz + acc * tau
        k2 += (kz1 - kz) * (kz1 + kz)
        kz = kz1
        cv, av = C[val], AL[val]
        g = cv * k2
        e1 = 2 * g / (1 + np.sqrt(1 + 4 * av * g))
        idx = np.minimum((e1 / de).astype(np.int64), ne - 1) + val * ne
        lam = total[idx]
        over += np.count_nonzero(lam > gam)
        r = rng.random(n) * gam
        hit = np.flatnonzero(r < lam)
        if step >= warm:
            vz = 2 * cv * kz / (HB * (1 + 2 * av * e1))
            s["work"] += e1 - e
            s["time"] += tau
            s["v_pre"] += vz
            s["v_low"] += vz * val
            s["e_kin"] += e1
            s["share"] += val
            absolute = e1 + DELTA * val
            s["high"] += absolute > 0.48
            top = max(top, absolute.max())
            s["real"][hit] += 1
            s["real_low"][hit] += val[hit]
        e = e1
        v0, e0 = val[hit], e[hit]
        ch = (r[hit, None] >= cum[idx[hit]]).sum(axis=1)
        ef = np.maximum(e0 + SHIFT[v0, ch], 0)
        v1 = TARGET[v0, ch]
        kf = np.sqrt(ef * (1 + AL[v1] * ef) / C[v1])
        cosz = 2 * rng.random(hit.size) - 1
        pol = np.flatnonzero(ch < 2)
        h = hit[pol]
        k = np.sqrt(np.maximum(k2[h], 0)) + 1e-12
        x = np.maximum(2 * k * kf[pol] / (k - kf[pol])**2, 1e-9)
        ct = np.clip((1 + x - (1 + 2 * x)**rng.random(h.size)) / x, -1, 1)
        ci = np.clip(kz[h] / k, -1, 1)
        cosz[pol] = ci * ct + (np.sqrt((1 - ci**2) * (1 - ct**2))
                               * np.cos(2 * np.pi * rng.random(h.size)))
        if overlap is not None:
            # Bloch overlap in Gamma: rejection is one more null collision
            a0 = (1 + AL[0] * e0[pol]) / (1 + 2 * AL[0] * e0[pol])
            a1 = (1 + AL[0] * ef[pol]) / (1 + 2 * AL[0] * ef[pol])
            amp = np.sqrt(a0 * a1) + np.sqrt((1 - a0) * (1 - a1)) * ct
            reject = (overlap[h] & (v0[pol] == 0)
                      & (rng.random(h.size) > amp**2))
            keep = np.ones(hit.size, dtype=bool)
            keep[pol[reject]] = False
            hit, kf, cosz = hit[keep], kf[keep], cosz[keep]
            ef, v1 = ef[keep], v1[keep]
        kz[hit] = kf * cosz
        k2[hit] = kf**2
        e[hit] = ef
        val[hit] = v1
    assert over <= 1e-6 * n * (warm + meas)
    for name in ("v_pre", "v_low", "e_kin", "share", "high"):
        s[name] /= meas
    s["v_pre"] *= 0.01                 # nm/ps to 1e7 cm/s
    s["v_low"] *= 0.01
    if np.all(field > 0):
        s["v"] = 0.01 * s["work"] / (field * 1e-4) / s["time"]
    s["gam"], s["over"], s["top"] = gam, over, top
    return s


def mean_se(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(x.size)


def golden_rule(e, v, ch, temp):
    """Rate from a 2D integral over final k with a narrow Gaussian delta."""
    vf, ef, width = TARGET[v, ch], e + SHIFT[v, ch], 0.0015
    kp = np.linspace(kmag(ef - 8 * width, vf), kmag(ef + 8 * width, vf), 801)
    mu, w = np.polynomial.legendre.leggauss(200)
    k = kmag(e, v)
    q2 = k**2 + kp[:, None]**2 - 2 * k * kp[:, None] * mu
    if ch == 1:
        m2 = (2 * np.pi * COUL * (1 / EPS_INF - 1 / EPS_S) * HW_LO
              * (bose(HW_LO, temp) + 1) / q2)
    else:
        m2 = (4 * HB**2 * D_IV**2 / (2 * RHO * HW_IV)
              * (bose(HW_IV, temp) + 1) * np.ones_like(q2))
    delta = (np.exp(-0.5 * ((energy(kp**2, vf) - ef) / width)**2)
             / (width * np.sqrt(2 * np.pi)))
    return (2 * np.pi / HB / (4 * np.pi**2)
            * trapezoid(kp**2 * delta * (m2 @ w), kp))


def low_field_mobility(temp, impurity=0.0, per=120):
    """Boltzmann equation in Gamma linearized about an assumed Maxwellian.

    Mobility in cm2/Vs; impurity in nm^-3.
    """
    kt = KB * temp
    e = (np.arange(16 * per) + 0.5) * HW_LO / per
    k, w = kmag(e, 0), 1 + 2 * AL[0] * e
    vel = 2 * C[0] * k / (HB * w)
    f0 = np.exp(-e / kt)
    lam = channel_rates(e, 0, temp).sum(axis=0)
    if impurity > 0:
        beta2 = 4 * np.pi * COUL * impurity / (EPS_S * kt)
        b = 4 * k**2 / beta2
        lam = lam + (2 * np.pi / HB * impurity
                     * (4 * np.pi * COUL / EPS_S)**2 * dos(e, 0)
                     * (np.log1p(b) - b / (1 + b)) / (8 * k**4))
    lo, hi = k[:-per], k[per:]
    moment = ((lo**2 + hi**2) / (2 * lo * hi)
              * np.log((hi + lo) / (hi - lo)) - 1)
    n = bose(HW_LO, temp)
    down = POLAR * (n + 1) * w[per:] / (2 * C[0] * lo) * moment
    up = POLAR * n * w[:-per] / (2 * C[0] * hi) * moment
    drive = f0 * vel / kt
    g = drive / lam
    for _ in range(300):
        gain = np.zeros_like(g)
        gain[:-per] += down * g[per:]
        gain[per:] += up * g[:-per]
        g = (drive + gain) / lam
    d = dos(e, 0)
    return 0.01 * np.sum(vel * g * d) / (3 * np.sum(f0 * d))


def first_real_flights(gam, count, rng, acc):
    """Null-collision flights from k = 0 in Gamma up to a real collision."""
    t, nulls = np.zeros(count), np.zeros(count)
    kind = np.full(count, -1)
    alive = np.arange(count)
    while alive.size:
        t[alive] += rng.standard_exponential(alive.size) / gam
        e = energy((acc * t[alive])**2, 0)
        cum = np.cumsum(channel_rates(e, 0, 300.0), axis=0)
        u = rng.random(alive.size) * gam
        hit = u < cum[-1]
        kind[alive[hit]] = (u[hit] >= cum[:, hit]).sum(axis=0)
        nulls[alive[~hit]] += 1
        alive = alive[~hit]
    return t, nulls, kind


T = 300.0
print(f"Gamma, L masses {MASS[0]}, {MASS[1]} m0; alpha {AL[0]}, {AL[1]} 1/eV")
print(f"L offset {DELTA} eV; phonons LO {HW_LO}, intervalley {HW_IV} eV")
print(f"eps static {EPS_S}, high-frequency {EPS_INF}; T {T:.0f} K")
print(f"acoustic {XI[0]}, {XI[1]} eV; intervalley {D_IV*1e7:.1e} eV/cm")
print(f"density {RHO_SI:.0f} kg/m3; sound speed {SOUND*1e3:.0f} m/s")

# Scattering formulas against the golden-rule integral
for e_test, ch, label in ((0.10, 1, "polar emission"),
                          (0.45, 4, "Gamma-to-L emission")):
    formula = channel_rates([e_test], 0, T)[ch, 0]
    integral = golden_rule(e_test, 0, ch, T)
    assert abs(formula / integral - 1) < 0.003   # finite delta width
    print(f"{label} at {e_test} eV: {formula:.3f}, integral "
          f"{integral:.3f} 1/ps")

# Main ensemble
fields = np.array([0.5, 1, 2, 3, 4, 5, 6, 8, 10, 15])
sizes = [5000] + [1200] * 9 + [1200] * 2
all_f = np.append(fields, [4.0, 10.0])
group = np.repeat(np.arange(12), sizes)
main = simulate(all_f[group], T, 8.0, 12.0, 11, overlap=group >= 10)
gam = main["gam"]

# Flight statistics against quadrature of the survival probability
acc10 = 10e-4 / HB
tq = np.linspace(0, 1.5, 15001)
rates = channel_rates(energy((acc10 * tq)**2, 0), 0, T)
lam_t = rates.sum(axis=0)
surv = np.exp(-cumulative_trapezoid(lam_t, tq, initial=0))
p_emit = trapezoid(rates[1] * surv, tq)
p_iv = trapezoid((rates[3] + rates[4]) * surv, tq)
print(f"flight from k=0 at 10 kV/cm: mean {1e3*trapezoid(surv, tq):.1f} fs")
print(f"quadrature shares: polar emission {p_emit:.4f}, to L {p_iv:.4f}")
rng = np.random.default_rng(5)
count = 30000
for bound in (gam, 3 * gam, 5.0):
    t, nulls, kind = first_real_flights(bound, count, rng, acc10)
    cdf = 1 - np.interp(np.sort(t), tq, surv)
    rank = np.arange(count)
    ks = max(np.max(cdf - rank / count), np.max((rank + 1) / count - cdf))
    print(f"bound {bound:.1f} 1/ps: mean {1e3*t.mean():.1f} fs, "
          f"max CDF gap {ks:.4f}")
    if bound < gam:
        assert ks * np.sqrt(count) > 3           # invalid bound must fail
        continue
    assert ks * np.sqrt(count) < 2.2
    for p, got in ((p_emit, np.mean(kind == 1)),
                   (p_iv, np.mean((kind == 3) | (kind == 4)))):
        assert abs(got - p) < 4.5 * np.sqrt(p * (1 - p) / count)
    want = trapezoid((bound - lam_t) * surv, tq)
    got, err = mean_se(nulls)
    assert abs(got - want) < 4.5 * err
    print(f"  emission {np.mean(kind == 1):.4f}, to L "
          f"{np.mean((kind == 3) | (kind == 4)):.4f}, "
          f"nulls {got:.2f} (theory {want:.2f})")

# Zero-field run at 600 K against Boltzmann values; the L valleys start empty
# and are still filling during the measurement, so the L share lies a little low
hot = simulate(np.zeros(3000), 600.0, 5.0, 7.0, 21)
eg = np.linspace(0, 2.0, 40001)
w0 = dos(eg, 0) * np.exp(-eg / (KB * 600))
w1 = 4 * dos(eg, 1) * np.exp(-(eg + DELTA) / (KB * 600))
norm = trapezoid(w0 + w1, eg)
for name, ref, unit in (("share", trapezoid(w1, eg) / norm, "L share"),
                        ("e_kin", trapezoid(eg * (w0 + w1), eg) / norm,
                         "kinetic energy, eV")):
    got, err = mean_se(hot[name])
    assert abs(got - ref) < 4.5 * err
    print(f"600 K, F=0, {unit}: {got:.4f}+-{err:.4f}, Boltzmann {ref:.4f}")

# Velocity-field curve
v, se, f_low, v_gam, v_low = (np.zeros(12) for _ in range(5))
for i in range(12):
    m = group == i
    v[i], se[i] = mean_se(main["v"][m])
    gap, gap_se = mean_se(main["v_pre"][m] - main["v"][m])
    assert abs(gap) < 4.5 * gap_se
    f_low[i] = main["share"][m].mean()
    v_low[i] = main["v_low"][m].mean() / max(f_low[i], 1e-12)
    v_gam[i] = ((main["v_pre"][m] - main["v_low"][m]).mean()
                / (1 - f_low[i]))
slope = np.diff(np.append(0, v[:10])) * 1e4 / np.diff(np.append(0, fields))
print(f"candidate rate {gam:.1f} 1/ps; bound exceeded {main['over']} times")
print("F kV/cm | v, error 1e7 cm/s | slope from previous F cm2/Vs |"
      " L share | kinetic meV")
for i in range(10):
    print(f"{fields[i]:5.1f} | {v[i]:.3f} {se[i]:.3f} | {slope[i]:6.0f} | "
          f"{f_low[i]:.4f} | {1e3*main['e_kin'][group == i].mean():.1f}")
peak = int(np.argmax(v[:10]))
assert 0 < peak < 8
assert v[peak] - v[8] > 5 * np.hypot(se[peak], se[8])
ndm = (v[8] - v[peak]) * 1e4 / (fields[8] - fields[peak])
print(f"peak {v[peak]:.3f}e7 cm/s at {fields[peak]:.1f} kV/cm (grid point)")
print(f"mean differential mobility, peak to 10 kV/cm: {ndm:.0f} cm2/Vs")

# Independent low-field estimate, assuming a Maxwellian energy distribution.
# In the steady state of the model the field sets the weights of the decoupled
# phonon ladders, which gives a lower mobility, about 8640 cm2/Vs
mu0 = low_field_mobility(T)
mu_fine = low_field_mobility(T, per=240)
assert abs(mu_fine / mu0 - 1) < 0.01
v_lin = mu0 * 500 / 1e7
# extra 4 percent: allowance for carrier heating at the finite field and for
# the Maxwellian assumed in the linear result
assert abs(v[0] - v_lin) < 4 * se[0] + 0.04 * v_lin
print(f"linear Boltzmann mobility, Maxwellian assumed: {mu0:.0f} cm2/Vs, mesh shift "
      f"{mu_fine-mu0:.1f}")
print(f"Monte Carlo v/F at 0.5 kV/cm: {v[0]*2e4:.0f}+-{se[0]*2e4:.0f} cm2/Vs")

# What lowers the velocity beyond the peak
transfer = ((f_low[8] - f_low[peak])
            * (v_low[8] + v_low[peak] - v_gam[8] - v_gam[peak]) / 2)
drop = (f_low[8] * v_low[8] + (1 - f_low[8]) * v_gam[8]
        - f_low[peak] * v_low[peak] - (1 - f_low[peak]) * v_gam[peak])
assert transfer < 0.5 * drop < 0
print(f"valley velocities at 10 kV/cm: Gamma {v_gam[8]:.3f}, L "
      f"{v_low[8]:.3f} e7 cm/s")
print(f"change peak to 10 kV/cm {drop:.3f}: transfer {transfer:.3f}, "
      f"within valleys {drop-transfer:.3f}")
pair = np.repeat([4.0, 10.0], 1000)
for is_open in (True, False):
    run = simulate(pair, T, 1.0, 1.0, 31, e_top=1.2 if is_open else 2.5,
                   door_open=is_open)
    a, ea = mean_se(run["v"][:1000])
    b, eb = mean_se(run["v"][1000:])
    sign = -1 if is_open else 1
    assert sign * (b - a) > 4 * np.hypot(ea, eb)
    print(f"1-2 ps, L {'open' if is_open else 'closed'}: v(4) {a:.3f}, "
          f"v(10) {b:.3f} e7 cm/s")

# Averages at real collisions only are biased
m10 = group == 8
biased = main["real_low"][m10].sum() / main["real"][m10].sum()
assert biased > f_low[8] + 0.02
print(f"L share at 10 kV/cm seen at real collisions only: {biased:.4f}")

# Larger candidate rate, finer energy bins, longer warm-up
fine = simulate(pair, T, 10.0, 10.0, 41, factor=2.0, de=1e-4)
for i, part in ((4, slice(0, 1000)), (8, slice(1000, 2000))):
    a, ea = mean_se(fine["v"][part])
    assert abs(a - v[i]) < 4.5 * np.hypot(ea, se[i])
    print(f"refined run at {fields[i]:.0f} kV/cm: {a:.3f}+-{ea:.3f}, shift "
          f"{a-v[i]:+.3f} e7 cm/s")

# Rough indications of neglected effects. The share above the X edge is not the
# population X valleys would hold, the anisotropy estimate overstates the rise
# in velocity, and the mobilities below assume a Maxwellian
for i, j in ((4, 10), (8, 11)):
    print(f"Bloch overlap at {fields[i]:.0f} kV/cm: v {v[j]:.3f}+-{se[j]:.3f}"
          f", change {v[j]-v[i]:+.3f} e7 cm/s")
print(f"share above rough X edge 0.48 eV at 4, 10, 15 kV/cm: "
      + ", ".join(f"{main['high'][group == i].mean():.4f}"
                  for i in (4, 8, 9)))
print(f"highest energy {main['top']:.2f} eV above Gamma; rough gap 1.42 eV")
ml, mt = 1.9, 0.075
ratio = (ml * mt**2)**(1 / 3) * (1 / ml + 2 / mt) / 3
v_aniso = v[8] + f_low[8] * v_low[8] * (ratio - 1)
print(f"L masses {ml}, {mt} m0: density/conductivity mass ratio {ratio:.2f}")
print(f"crude anisotropy estimate of v(10 kV/cm): {v_aniso:.3f}e7 cm/s")
doping = 1e15
mu_imp = low_field_mobility(T, doping * 1e-21)
nc = 2 * trapezoid(dos(eg, 0) * np.exp(-eg / (KB * T)), eg) * 1e21
print(f"doping {doping:.0e} cm-3: mobility {mu_imp:.0f} cm2/Vs; "
      f"n/Nc {doping/nc:.4f}")
width = 1e3 * HB * main["real"][m10].sum() / main["time"][m10].sum()
print(f"broadening hbar*rate at 10 kV/cm {width:.1f} meV; kT "
      f"{1e3*KB*T:.1f} meV")
power = sc.e * doping * 1e4 * v[8] * 1e7
print(f"heating at 10 kV/cm {power:.2e} W/cm3; mobility at 350 K "
      f"{low_field_mobility(350.0):.0f} cm2/Vs")
print("PASS")
```

Running it gives:

```
Gamma, L masses 0.063, 0.22 m0; alpha 0.61, 0.46 1/eV
L offset 0.3 eV; phonons LO 0.036, intervalley 0.03 eV
eps static 12.9, high-frequency 10.9; T 300 K
acoustic 7.0, 9.0 eV; intervalley 1.0e+09 eV/cm
density 5360 kg/m3; sound speed 5240 m/s
polar emission at 0.1 eV: 6.825, integral 6.828 1/ps
Gamma-to-L emission at 0.45 eV: 16.668, integral 16.668 1/ps
flight from k=0 at 10 kV/cm: mean 210.7 fs
quadrature shares: polar emission 0.4544, to L 0.0154
bound 123.8 1/ps: mean 210.3 fs, max CDF gap 0.0041
  emission 0.4565, to L 0.0138, nulls 25.02 (theory 25.09)
bound 371.3 1/ps: mean 210.5 fs, max CDF gap 0.0042
  emission 0.4539, to L 0.0151, nulls 77.18 (theory 77.26)
bound 5.0 1/ps: mean 266.0 fs, max CDF gap 0.1287
600 K, F=0, L share: 0.0663+-0.0030, Boltzmann 0.0712
600 K, F=0, kinetic energy, eV: 0.0830+-0.0004, Boltzmann 0.0832
candidate rate 123.8 1/ps; bound exceeded 0 times
F kV/cm | v, error 1e7 cm/s | slope from previous F cm2/Vs | L share | kinetic meV
  0.5 | 0.406 0.008 |   8111 | 0.0003 | 41.3
  1.0 | 0.776 0.016 |   7408 | 0.0004 | 43.5
  2.0 | 1.383 0.016 |   6068 | 0.0050 | 52.0
  3.0 | 1.818 0.017 |   4348 | 0.0329 | 70.6
  4.0 | 1.983 0.015 |   1652 | 0.0996 | 90.7
  5.0 | 1.926 0.015 |   -568 | 0.2084 | 107.5
  6.0 | 1.735 0.014 |  -1912 | 0.3162 | 115.7
  8.0 | 1.461 0.011 |  -1368 | 0.4608 | 121.3
 10.0 | 1.296 0.009 |   -825 | 0.5481 | 121.0
 15.0 | 1.116 0.006 |   -359 | 0.6710 | 120.5
peak 1.983e7 cm/s at 4.0 kV/cm (grid point)
mean differential mobility, peak to 10 kV/cm: -1144 cm2/Vs
linear Boltzmann mobility, Maxwellian assumed: 8876 cm2/Vs, mesh shift 1.3
Monte Carlo v/F at 0.5 kV/cm: 8111+-169 cm2/Vs
valley velocities at 10 kV/cm: Gamma 2.367, L 0.405 e7 cm/s
change peak to 10 kV/cm -0.686: transfer -0.887, within valleys 0.201
1-2 ps, L open: v(4) 2.296, v(10) 1.617 e7 cm/s
1-2 ps, L closed: v(4) 2.423, v(10) 4.358 e7 cm/s
L share at 10 kV/cm seen at real collisions only: 0.6903
refined run at 4 kV/cm: 2.017+-0.018, shift +0.034 e7 cm/s
refined run at 10 kV/cm: 1.292+-0.010, shift -0.004 e7 cm/s
Bloch overlap at 4 kV/cm: v 1.987+-0.017, change +0.004 e7 cm/s
Bloch overlap at 10 kV/cm: v 1.260+-0.009, change -0.036 e7 cm/s
share above rough X edge 0.48 eV at 4, 10, 15 kV/cm: 0.0006, 0.0107, 0.0292
highest energy 0.92 eV above Gamma; rough gap 1.42 eV
L masses 1.9, 0.075 m0: density/conductivity mass ratio 2.00
crude anisotropy estimate of v(10 kV/cm): 1.517e7 cm/s
doping 1e+15 cm-3: mobility 8572 cm2/Vs; n/Nc 0.0024
broadening hbar*rate at 10 kV/cm 10.7 meV; kT 25.9 meV
heating at 10 kV/cm 2.08e+07 W/cm3; mobility at 350 K 6906 cm2/Vs
PASS
```
